\section*{Ligand burial in atomic layer deposition: cycle map and film carbon}

\section*{The situation}

An oxide film is grown by atomic layer deposition. Each cycle has a precursor pulse, which leaves ligands bound to the surface, and then an oxidant pulse, which removes most of them. Purges separate the pulses. A ligand that survives is gradually covered by the film grown in later cycles, until the oxidant can no longer reach it.

Call the ligands deposited by one precursor pulse a cohort. The model has three assumptions.
\begin{enumerate}
\item Every ligand can be reached by three oxidant pulses: the one in its own cycle and those in the next two cycles. If it survives all three, it is sealed in the film.
\item Each pulse removes 90 percent of the members of a cohort that are still present, whatever the age of the cohort.
\item Removed ligands do not return to the surface, and sealed ligands do not leave the film.
\end{enumerate}

Let $s=0.1$ be the surviving fraction per pulse, $L$ the number of fresh ligands per unit area and cycle, $g$ the growth per cycle, and $N$ the number of cycles.

For the numerical parts, take an alumina film grown from trimethylaluminium and an oxidant, with the rough typical values $L=5.0\ \mathrm{nm^{-2}}$, $g=0.10$ nm and density $\rho=3.0\ \mathrm{g/cm^3}$. The ligands are methyl groups with one carbon atom each. The molar mass of $\mathrm{Al_2O_3}$ is $M=101.96$ g/mol, and the film is grown in $N=100$ cycles.

\section*{Part (a): one cohort}

\textbf{Question.} Show that one ligand in a thousand of those deposited remains buried. Explain why the three removals of 90 percent may not be added.

\textbf{Answer.} Let $n_j$ be the number of ligands per area left in the cohort after $j$ pulses, with $n_0=L$. A pulse acts on what is present when it begins, so
\begin{equation}
n_j=n_{j-1}-0.9\,n_{j-1}=s\,n_{j-1}.
\end{equation}
Applying this three times gives
\begin{equation}
n_3=s\,n_2=s^2n_1=s^3L .
\end{equation}
The cohort is then sealed, and the buried fraction is
\begin{equation}
f=\frac{n_3}{L}=s^3=(0.1)^3=\frac{1}{1000}.
\end{equation}

Out of 1000 ligands, the first pulse removes 900 and leaves 100, the second removes 90 and leaves 10, and the third removes 9 and leaves 1. The percentages cannot be added because each refers to a different, smaller population. Their sum, 270 percent, would mean removing more ligands than were deposited.

The result depends strongly on both inputs. With two pulses instead of three, $f=s^2=0.01$; with four, $f=s^4=0.0001$. With three pulses that each remove 85 percent, $f=(0.15)^3\approx0.0034$, more than three times the original value.

\section*{Part (b): the cycle map}

\textbf{Question.} Cohorts of different ages are present together. Find the total accessible population just before an oxidant pulse once the process repeats itself. Show that deposition is balanced by removal and burial.

\textbf{Answer.} Let $a_1,a_2,a_3$ be the populations, just before the pulse, of the cohorts about to receive their first, second and third pulse. One cycle later each surviving cohort has moved up one place, and a fresh one has arrived:
\begin{equation}
a_1'=L,\qquad a_2'=s\,a_1,\qquad a_3'=s\,a_2 .
\end{equation}
Starting from a bare surface, the total before the pulse is $L$ in the first cycle, $L(1+s)$ in the second and $L(1+s+s^2)$ in the third. From then on the map returns the same values, $a_1=L$, $a_2=sL$, $a_3=s^2L$, so
\begin{equation}
A=L(1+s+s^2)=1.11\,L=5.55\ \mathrm{nm^{-2}} .
\end{equation}

The pulse removes the fraction $1-s$ of each cohort. The total removed is
\begin{align}
R&=(1-s)(1+s+s^2)L\nonumber\\
 &=(1+s+s^2-s-s^2-s^3)L\nonumber\\
 &=(1-s^3)L=4.995\ \mathrm{nm^{-2}} .
\end{align}
The oldest cohort, now reduced to $s\,a_3=s^3L=0.005\ \mathrm{nm^{-2}}$, is sealed. Hence
\begin{equation}
R+s^3L=L ,
\end{equation}
and what arrives in a cycle equals what is removed plus what is buried.

The reference population matters. The sealed ligands are $1/1000$ of those deposited per cycle, but $0.005/5.55\approx0.0009$ of those accessible before the pulse, because that population also contains survivors of earlier cycles.

\section*{Part (c): the finished film}

\textbf{Question.} Growth stops after the oxidant pulse of cycle $N$, with $N\ge3$. How many ligands per area are sealed in the film, and how many are still accessible at its top? For what $N$ are the two numbers equal?

\textbf{Answer.} The cohort of cycle $m$ receives its third pulse in cycle $m+2$. It is sealed by the end if $m+2\le N$, that is, for $m=1,\dots,N-2$. The sealed total is
\begin{equation}
B=(N-2)\,s^3L=98\times0.005\ \mathrm{nm^{-2}}=0.49\ \mathrm{nm^{-2}} .
\end{equation}
The last cohort has received one pulse and the one before it two, so the accessible remainder is
\begin{equation}
T=(s+s^2)L=0.11\times5.0\ \mathrm{nm^{-2}}=0.55\ \mathrm{nm^{-2}} .
\end{equation}
In this 10 nm film the top holds slightly more ligands than all the material below it. Setting $B=T$ gives
\begin{equation}
N-2=\frac{s+s^2}{s^3}=\frac{0.11}{0.001}=110,\qquad N=112 .
\end{equation}
For thicker films the sealed total is larger, since $B$ grows with $N$ while $T$ stays fixed. Within this model, a measurement of total carbon per area on a thin film would therefore overstate the carbon concentration of its interior.

\section*{Part (d): carbon concentration}

\textbf{Question.} Find the concentration of buried carbon in the interior of the film, and compare it with the concentration of aluminium and oxygen atoms.

\textbf{Answer.} Each cycle adds a thickness $g$ and seals $s^3L$ ligands per area. In the steady state the interior concentration is
\begin{equation}
c=\frac{s^3L}{g}=\frac{0.005\ \mathrm{nm^{-2}}}{0.10\ \mathrm{nm}}
=0.05\ \mathrm{nm^{-3}}=5\times10^{19}\ \mathrm{cm^{-3}} .
\end{equation}
A formula unit of $\mathrm{Al_2O_3}$ has five atoms. With the Avogadro constant $N_{\mathrm A}$, the host concentration is
\begin{equation}
h=\frac{5\rho N_{\mathrm A}}{M}=88.6\ \mathrm{nm^{-3}},
\qquad
\frac{c}{h}=\frac{0.05}{88.6}\approx0.06\ \text{percent} .
\end{equation}
The ratio of one in a thousand refers to ligands; the ratio to film atoms is a different number and depends on $L$, $g$ and $\rho$.

The chosen inputs can be compared with the composition of the precursor. Two fifths of the host atoms are aluminium, so a cycle deposits $\tfrac25hg=3.54$ aluminium atoms per $\mathrm{nm^2}$. The fresh ligands then number $5.0/3.54=1.41$ per aluminium atom. This does not exceed the three methyl groups that each precursor molecule brings, as required; the others have to leave during the precursor pulse.

\section*{Part (e): unequal sites}

\textbf{Question.} Suppose that each ligand keeps its own survival probability $s$ for all three pulses, but that $s$ varies from ligand to ligand with mean $m=0.1$. Show that the buried fraction cannot be less than $m^3$. Evaluate it for a beta distribution with standard deviation $\sigma=0.1$.

\textbf{Answer.} A ligand with survival probability $s$ is buried with probability $s^3$, so $f=\langle s^3\rangle$, where the brackets denote the average over the deposited ligands. For $s\ge0$,
\begin{equation}
s^3-m^3-3m^2(s-m)=(s-m)^2(s+2m)\ge0 .
\end{equation}
On averaging, the term linear in $s-m$ vanishes, which leaves $\langle s^3\rangle\ge m^3$.

The beta distribution has a density proportional to $s^{a-1}(1-s)^{b-1}$ on $0<s<1$. The ratio of successive moments follows from the beta function $B(a,b)=\Gamma(a)\Gamma(b)/\Gamma(a+b)$ and $\Gamma(x+1)=x\Gamma(x)$:
\begin{equation}
\frac{\langle s^{j+1}\rangle}{\langle s^j\rangle}
=\frac{B(a+j+1,b)}{B(a+j,b)}=\frac{a+j}{q+j},\qquad q=a+b .
\end{equation}
For $j=0$ this gives $m=a/q$, so $a=mq$. The variance is
\begin{equation}
\sigma^2=\langle s^2\rangle-m^2
=m\left(\frac{mq+1}{q+1}-m\right)=\frac{m(1-m)}{q+1} .
\end{equation}
Therefore $q+1=0.09/0.01=9$, so $q=8$ and $a=0.8$. The buried fraction is the product of three ratios:
\begin{equation}
f=\frac{0.8}{8}\cdot\frac{1.8}{9}\cdot\frac{2.8}{10}
=0.10\times0.20\times0.28=0.0056 .
\end{equation}

This is 5.6 times the result of part (a). The three factors are the surviving fractions in the successive pulses, so the pulses remove 90, 80 and 72 percent. The first pulse preferentially removes the ligands that react easily, and the later ones face a more resistant remainder. There is no conflict with part (a), because assumption 2 now holds for the first pulse alone. A measured removal of 90 percent in one pulse on a fresh surface does not establish it for the next two.

\section*{Part (f): unequal burial times}

\textbf{Question.} Return to equal ligands with $s=0.1$. Suppose that sealing is random: after each pulse, a surviving ligand is sealed with probability $p=1/3$. Show that the mean number of pulses available to a ligand, if none were removed, is still three. Find the buried fraction.

\textbf{Answer.} The probability that sealing comes after pulse $k$ is $p(1-p)^{k-1}$. Using $\sum_{k\ge1}kx^{k-1}=1/(1-x)^2$ with $x=1-p$, the mean is
\begin{equation}
\sum_{k=1}^{\infty}k\,p(1-p)^{k-1}=\frac{p}{p^2}=\frac1p=3 .
\end{equation}
A ligand with $k$ available pulses survives them with probability $s^k$. Summing the geometric series,
\begin{equation}
f=\sum_{k=1}^{\infty}p(1-p)^{k-1}s^k
=\frac{ps}{1-(1-p)s}=\frac{0.0333}{0.9333}=0.0357 .
\end{equation}

This is about 36 times the result of part (a), although the mean number of pulses is the same. The term $k=1$ contributes $ps=0.0333$, or 93 percent of the sum. Most of the buried ligands are thus those sealed after a single pulse. A mean accessibility of three cycles is not enough for the result of part (a): each ligand must receive three pulses.

Random histories of two million ligands per case agree with these formulas. They give buried fractions of 0.00103 for part (a), 0.0056 for part (e) and 0.0358 for part (f).

\section*{Part (g): surviving ligands block sites}

\textbf{Question.} Suppose now that old and new ligands share a maximum coverage $L_{\max}=5.0\ \mathrm{nm^{-2}}$, which every precursor pulse fills. Find the steady fresh uptake, show that it is approached from any start, and state the effect on the buried carbon.

\textbf{Answer.} When the precursor pulse of cycle $n$ begins, the previous cohort has had one oxidant pulse and the one before it two. Older cohorts are sealed and block nothing. The fresh uptake is therefore
\begin{equation}
L_n=L_{\max}-sL_{n-1}-s^2L_{n-2} .
\end{equation}
Setting all three uptakes equal to $L_*$ gives
\begin{equation}
L_*=\frac{L_{\max}}{1+s+s^2}=\frac{5.0}{1.11}\ \mathrm{nm^{-2}}=4.5\ \mathrm{nm^{-2}},
\end{equation}
which is 10 percent below $L_{\max}$. The deviation $d_n=L_n-L_*$ obeys $d_n=-s\,d_{n-1}-s^2d_{n-2}$. Using this relation twice,
\begin{align}
d_{n+1}&=-s\,d_n-s^2d_{n-1}\nonumber\\
&=-s(-s\,d_{n-1}-s^2d_{n-2})-s^2d_{n-1}=s^3d_{n-2} .
\end{align}
Every deviation is reduced a thousandfold in three cycles, so the steady uptake is reached from any start.

The buried fraction of the fresh ligands remains $s^3$, since blocking changes how many arrive and not how they are removed. If the growth per cycle is held at 0.10 nm, the carbon concentration falls from 0.050 to $0.045\ \mathrm{nm^{-3}}$. If instead $g$ is proportional to the fresh uptake, $L/g$ and hence $c$ do not change, and the growth per cycle falls by 10 percent.

\section*{Part (h): the real process}

\textbf{Question.} Which assumptions matter most when the model is applied to a real alumina film?

\textbf{Answer.} The growth per cycle, ligand coverage and density are rough typical values for alumina from trimethylaluminium. The removal of 90 percent is a model choice that describes an incomplete oxidant pulse; a well-saturated process aims at more complete removal. The window of three pulses is also a choice. Real surfaces have different kinds of site and do not grow as uniform sheets, so equal reactivity and a common burial time are doubtful assumptions. With $L$ and $g$ held fixed, the distribution of part (e) raises the carbon from 0.06 to about 0.3 percent of the host atoms, and that of part (f) raises it to about 2 percent. These are illustrations for chosen distributions and not bounds. Site blocking changes the result by 10 percent at most in the two cases of part (g). Carbon from other sources and residual hydroxyl groups are left out, so $5\times10^{19}\ \mathrm{cm^{-3}}$ is a model estimate and not a predicted purity.

\section*{Computed values}
\begin{verbatim}
INPUTS
surviving fraction per pulse: 0.10; pulses received: 3
fresh ligands per cycle: 5.0 nm^-2
growth per cycle: 0.10 nm; cycles: 100
film thickness: 10.0 nm
film density: 3.0 g/cm^3; molar mass: 101.96 g/mol
ONE COHORT OF 1000 LIGANDS
pulse 1: removed 900, left 100
pulse 2: removed 90, left 10
pulse 3: removed 9, left 1
buried fraction: 0.001000
random histories: 0.001025 from 2000000 ligands
STEADY CYCLE
accessible before pulse: 5.550 nm^-2
removed by pulse: 4.995 nm^-2
sealed per cycle: 0.0050 nm^-2
sealed / accessible before pulse: 0.000901
FINISHED FILM
buried total: 0.490 nm^-2
still accessible at the top: 0.550 nm^-2
buried carbon: 0.0500 nm^-3 = 5.00e+19 cm^-3
Al + O atoms: 88.6 nm^-3
carbon per Al + O atom: 0.0564 percent
Al deposited per cycle: 3.54 nm^-2
fresh ligands per Al: 1.41
NEGLECTED EFFECTS AND CHANGED INPUTS
unequal sites, standard deviation of s: 0.10
  removed by pulses 1, 2, 3 (percent): 90.0, 80.0, 72.0
  buried fraction: 0.00560 (random histories 0.00560)
  ratio to simple result: 5.60
unequal burial times, sealing chance per pulse: 0.3333
  buried fraction: 0.03571 (random histories 0.03584)
  ratio to simple result: 35.7
buried fraction with 2 pulses: 0.01000; with 4 pulses: 0.00010
buried fraction with 85 percent removal: 0.003375
site blocking, fresh ligands per cycle: 4.505 nm^-2
  change in uptake: -9.9 percent
  buried carbon at same growth: 0.0450 nm^-3
\end{verbatim}
